# Why a localised Kohn–Sham level is corrected by −2E_corr/q: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: a localised level of a charged defect in a periodic cell
needs the correction  level_iso - level_per = -2 E_corr / q,
where E_corr = E_iso - E_per is the total-energy correction.
q = Z - n : defect charge; n : occupation of the level; Z : core charge.
L : cubic cell edge; eps : dielectric constant; alpha : Madelung constant.
A Gaussian of width s has variance s^2 along each axis.
Hartree atomic units. Periodic potentials have zero cell average.
The rule is exact for a rigid charge shape; its L^-3 remainder for a
relaxing orbital of different shape from the core is tested as well.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import erf, erfc

EV = physical_constants["Hartree energy in eV"][0]
Z, EPS_ST, EPS_EL, CELL = 2.0, 10.0, 3.0, 24.0
CORE_WIDTH, WELL_DEPTH, WELL_WIDTH = 1.0, 0.5, 3.0
RIGID_WIDTH = 2.0
SCREEN_LENGTH = 1.0

# Integer lattice vectors grouped by squared length
NMAX = 45
axis = np.arange(-NMAX, NMAX + 1) ** 2
norms = axis[:, None, None] + axis[None, :, None] + axis[None, None, :]
counts = np.bincount(norms.ravel())[:NMAX**2 + 1]
shell = np.nonzero(counts)[0][1:]
mult = counts[shell].astype(float)
shell = shell.astype(float)


def coulomb_periodic(variance, edge):
    """Interaction of concentric unit Gaussians, zero-average potential."""
    g2 = (2*np.pi/edge)**2 * shell
    damp = np.exp(-0.5*np.multiply.outer(variance, g2))
    return 4*np.pi/edge**3 * (damp @ (mult/g2))


def coulomb_isolated(variance):
    return np.sqrt(2/(np.pi*np.asarray(variance)))


def madelung(eta):
    """Ewald sum for a unit point charge in a unit cube with background."""
    dist, g2 = np.sqrt(shell), 4*np.pi**2*shell
    total = np.sum(mult*erfc(eta*dist)/dist)
    total += np.sum(mult*4*np.pi*np.exp(-g2/(4*eta**2))/g2)
    return -(total - 2*eta/np.sqrt(np.pi) - np.pi/eta**2)


alpha = madelung(1.5)
assert abs(alpha - madelung(2.5)) < 1e-10
for edge in (24.0, 36.0, 48.0):
    for variance in (2.0, 5.0, 8.0):
        direct = coulomb_periodic(variance, edge) - coulomb_isolated(variance)
        formula = -alpha/edge + 2*np.pi*variance/edge**3
        assert abs(direct - formula) < 1e-9

# ---- Rigid Gaussian charge in a medium with explicit polarisation ----
CHI_EL, CHI_ION = EPS_EL - 1, EPS_ST - EPS_EL
g2_cell = (2*np.pi/CELL)**2 * shell
shape_g = np.exp(-0.5*g2_cell*RIGID_WIDTH**2)


def polarised_energy(charge, frozen_ionic=None):
    """Minimise over electronic and, unless frozen, ionic polarisation."""
    rho = charge*shape_g
    if frozen_ionic is None:
        matrix = np.array([[1 + 1/CHI_EL, 1], [1, 1 + 1/CHI_ION]])
        p_el, p_ion = np.linalg.solve(matrix, -np.vstack([rho, rho]))
    else:
        p_ion = frozen_ionic
        p_el = -(rho + p_ion)/(1 + 1/CHI_EL)
    density = (rho + p_el + p_ion)**2 + p_el**2/CHI_EL + p_ion**2/CHI_ION
    energy = 2*np.pi/CELL**3*np.sum(mult*density/g2_cell)
    return energy, p_ion


def grid_potential():
    """Unit-charge potential averaged over the Gaussian, on a real grid."""
    points = 48
    step = CELL/points
    x2 = ((np.arange(points) - points//2)*step)**2
    r2 = x2[:, None, None] + x2[None, :, None] + x2[None, None, :]
    gauss = np.exp(-r2/(2*RIGID_WIDTH**2))/(2*np.pi*RIGID_WIDTH**2)**1.5
    k2 = (2*np.pi*np.fft.fftfreq(points, step))**2
    k2 = k2[:, None, None] + k2[None, :, None] + k2[None, None, :]
    k2[0, 0, 0] = 1.0
    pot_k = 4*np.pi*np.fft.fftn(gauss)/k2
    pot_k[0, 0, 0] = 0.0
    return np.sum(gauss*np.fft.ifftn(pot_k).real)*step**3


def enclosed_charge(r):
    t = r/RIGID_WIDTH
    return erf(t/np.sqrt(2)) - np.sqrt(2/np.pi)*t*np.exp(-t*t/2)


def level_integrand(r):
    gauss = np.exp(-r*r/(2*RIGID_WIDTH**2))/(2*np.pi*RIGID_WIDTH**2)**1.5
    return 4*np.pi*r*gauss*erf(r/(np.sqrt(2)*RIGID_WIDTH))


RMAX = 40.0
field_energy = quad(lambda r: enclosed_charge(r)**2/(2*r*r), 0, RMAX,
                    epsabs=1e-12, epsrel=1e-11, limit=200)[0] + 1/(2*RMAX)
pot_iso = quad(level_integrand, 0, RMAX, epsabs=1e-12, epsrel=1e-11,
               limit=200)[0]
pot_per = grid_potential()

rigid_rows = []
for occupation in (3.0, 1.5, 1.0, 0.5):
    charge = Z - occupation
    e_per, ionic = polarised_energy(charge)
    e_corr = charge**2*field_energy/EPS_ST - e_per
    level_per = -charge*pot_per/EPS_ST
    shift = -charge*pot_iso/EPS_ST - level_per
    dn = 0.01
    slope_relaxed = (polarised_energy(charge - dn)[0]
                     - polarised_energy(charge + dn)[0])/(2*dn)
    slope_frozen = (polarised_energy(charge - dn, ionic)[0]
                    - polarised_energy(charge + dn, ionic)[0])/(2*dn)
    assert abs(slope_relaxed - level_per) < 1e-7
    assert abs(slope_frozen - level_per) < 1e-7
    assert abs(shift + 2*e_corr/charge) < 1e-7
    closed = charge**2*(alpha/(2*EPS_ST*CELL)
                        - 2*np.pi*RIGID_WIDTH**2/(EPS_ST*CELL**3))
    assert abs(e_corr - closed) < 1e-8
    rigid_rows.append((charge, e_corr, shift, -2*e_corr/charge))


# ---- Self-consistent orbital in a basis of concentric Gaussians ----
def build_model(coulomb, size=5):
    s2 = np.geomspace(0.8, 3.0, size)**2
    total = s2[:, None] + s2[None, :]
    product = s2[:, None]*s2[None, :]
    overlap = (2*np.sqrt(product)/total)**1.5
    pair = 2*product/total
    kinetic = 0.75/total*overlap
    well = -WELL_DEPTH*(WELL_WIDTH**2/(WELL_WIDTH**2 + pair))**1.5*overlap
    v = pair.ravel()
    return {"S": overlap, "h": kinetic + well, "v": v,
            "pp": coulomb(v[:, None] + v[None, :]),
            "pc": coulomb(v + CORE_WIDTH**2),
            "cc": float(coulomb(2*CORE_WIDTH**2))}


def solve(model, n, eps=EPS_ST):
    """Return energy, eigenvalue, orbital variance and density weights."""
    overlap = model["S"]
    vec = eigh(model["h"], overlap)[1][:, 0]
    weights = (np.outer(vec, vec)*overlap).ravel()
    for _ in range(40):
        pot = (-Z*model["pc"] + n*model["pp"] @ weights)/eps
        ham = model["h"] + overlap*pot.reshape(overlap.shape)
        values, vectors = eigh(ham, overlap)
        vec = vectors[:, 0]
        new = (np.outer(vec, vec)*overlap).ravel()
        change = np.max(np.abs(new - weights))
        weights = new
    assert change < 1e-7
    hartree = (Z**2*model["cc"] - 2*n*Z*weights @ model["pc"]
               + n*n*weights @ model["pp"] @ weights)/(2*eps)
    energy = n*vec @ model["h"] @ vec + hartree
    return energy, values[0], weights @ model["v"], weights


iso = build_model(coulomb_isolated)
edges = (24.0, 36.0, 48.0)
periodic = {edge: build_model(lambda v, a=edge: coulomb_periodic(v, a))
            for edge in edges}


def corrections(n, edge=CELL, eps=EPS_ST):
    a, b = solve(iso, n, eps), solve(periodic[edge], n, eps)
    return a[0] - b[0], a[1] - b[1]


# Eigenvalue as occupation derivative of the self-consistent energy
DN = 0.01
janak_error = 0.0
for model in (iso, periodic[CELL]):
    for n in (0.5, 1.0, 1.5):
        slope = (solve(model, n + DN)[0] - solve(model, n - DN)[0])/(2*DN)
        janak_error = max(janak_error, abs(slope - solve(model, n)[1]))
assert janak_error < 1e-6

# Isolated eigenvalue from a radial finite-difference grid
e_iso, level_iso, var_iso, weights_iso = solve(iso, 1.0)
step = 0.02
r = step*np.arange(1, 1500)
widths = np.sqrt(iso["v"])
electron_pot = erf(r[:, None]/(np.sqrt(2)*widths)) @ weights_iso/r
core_pot = Z*erf(r/(np.sqrt(2)*CORE_WIDTH))/r
potential = (-WELL_DEPTH*np.exp(-r*r/(2*WELL_WIDTH**2))
             + (electron_pot - core_pot)/EPS_ST)
level_grid = eigh_tridiagonal(1/step**2 + potential,
                              np.full(len(r) - 1, -0.5/step**2),
                              select="i", select_range=(0, 0))[0][0]
assert abs(level_grid - level_iso) < 5e-4

# Rule for the relaxing orbital at several charges
scf_rows = []
for charge in (0.5, 1.0, 1.5):
    e_corr, shift = corrections(Z - charge)
    assert abs(shift + 2*e_corr/charge) < 0.08*abs(shift)
    assert abs(shift + e_corr/charge) > 0.4*abs(shift)
    scf_rows.append((charge, e_corr, shift, -2*e_corr/charge))
e_corr_1, shift_1 = scf_rows[1][1:3]

# Neutral cell: no energy correction, but a level offset
e_corr_0, shift_0 = corrections(Z)
moment_0 = Z*(CORE_WIDTH**2 - solve(iso, Z)[2])
offset_0 = 2*np.pi*moment_0/(EPS_ST*CELL**3)
assert abs(e_corr_0) < 1e-6
assert abs(shift_0 - offset_0) < 0.02*abs(offset_0)

# Energy correction as the accumulated level correction
nodes, node_weights = np.polynomial.legendre.leggauss(4)
charging = -sum(0.5*w*corrections(Z - 0.5*(x + 1))[1]
                for x, w in zip(nodes, node_weights))
assert abs(charging - (e_corr_1 - e_corr_0)) < 1e-7

# Remainder of the rule in growing cells, q = 1 and n = 1
var_slope = (solve(iso, 1 + DN)[2] - solve(iso, 1 - DN)[2])/(2*DN)
remainder_rows = []
for edge in edges:
    e_corr, shift = corrections(1.0, edge)
    found = shift + 2*e_corr
    predicted = 2*np.pi/(EPS_ST*edge**3)*(Z*(var_iso - CORE_WIDTH**2)
                                       + var_slope)
    assert abs(found - predicted) < 0.02*abs(predicted)
    remainder_rows.append((edge, shift, found, predicted))

# Larger basis
big_iso = build_model(coulomb_isolated, 7)
big_per = build_model(lambda v: coulomb_periodic(v, CELL), 7)
big_level = solve(big_iso, 1.0)[1]
basis_shift = big_level - solve(big_per, 1.0)[1] - shift_1
assert abs(basis_shift) < 1e-5

# Neglected effects: clamped ions, short-range screening, orbital tails
e_corr_el, shift_el = corrections(1.0, CELL, EPS_EL)
assert abs(shift_el + 2*e_corr_el) < 0.08*abs(shift_el)


def extra_screening(g2):
    """Excess of 1/eps(G) over its long-wavelength value, divided by G^2."""
    return ((1 - 1/EPS_ST)*SCREEN_LENGTH**2/(1 + g2*SCREEN_LENGTH**2)
            * np.exp(-g2*RIGID_WIDTH**2))


extra_per = 4*np.pi/CELL**3*np.sum(mult*extra_screening(g2_cell))
extra_iso = 2/np.pi*quad(lambda g: extra_screening(g*g), 0, 12,
                         epsabs=1e-13, epsrel=1e-11)[0]
dispersion_shift = -(extra_iso - extra_per)
assert abs(dispersion_shift + 4*np.pi*(1 - 1/EPS_ST)*SCREEN_LENGTH**2
           / CELL**3) < 1e-8
tail_scale = abs(level_iso)*np.exp(-np.sqrt(-2*level_iso)*CELL)

print(f"Core charge Z = {Z:.0f} e; cell edge = {CELL:.0f} bohr")
print(f"Static eps = {EPS_ST:.0f}; electronic eps = {EPS_EL:.0f}")
print(f"Madelung constant alpha = {alpha:.6f}")
print(f"Rigid Gaussian width = {RIGID_WIDTH:.1f} bohr")
print(f"Unit-charge potential, isolated = {pot_iso:.6f} Ha/e (unscreened)")
print(f"Unit-charge potential, periodic = {pot_per:.6f} Ha/e (unscreened)")
print("Rigid Gaussian: q (e), E_corr, level shift, -2E_corr/q (Ha)")
for row in rigid_rows:
    print("  {:5.1f} {:11.7f} {:11.7f} {:11.7f}".format(*row))
print(f"Core width = {CORE_WIDTH:.1f} bohr")
print(f"Well depth = {WELL_DEPTH:.1f} Ha; well width = {WELL_WIDTH:.1f} bohr")
print("Self-consistent orbital, q = 1:")
print(f"  isolated level = {level_iso:.6f} Ha")
print(f"  periodic level = {level_iso - shift_1:.6f} Ha")
print(f"  radial-grid isolated level = {level_grid:.6f} Ha")
print(f"  orbital variance m = {var_iso:.4f} bohr^2")
print(f"  dm/dn = {var_slope:.4f} bohr^2")
print(f"Largest Janak difference = {janak_error:.1e} Ha")
print("Relaxing orbital: q (e), E_corr, level shift, -2E_corr/q (Ha)")
for row in scf_rows:
    print("  {:5.1f} {:11.7f} {:11.7f} {:11.7f}".format(*row))
print(f"q = 1: E_corr = {e_corr_1*EV:.4f} eV")
print(f"q = 1: level shift = {shift_1*EV:.4f} eV")
print(f"q = 1: -2E_corr/q = {-2*e_corr_1*EV:.4f} eV")
print(f"Point-charge shift -alpha q/(eps L) = {-alpha/(EPS_ST*CELL):.7f} Ha")
print(f"Charging integral to q = 1: {charging:.7f} Ha")
print(f"Neutral cell: E_corr = {e_corr_0:.1e} Ha")
print(f"Neutral cell: level shift = {shift_0:.7f} Ha")
print(f"Neutral cell: predicted shift = {offset_0:.7f} Ha")
print("q = 1: L (bohr), level shift, remainder, predicted (Ha)")
for row in remainder_rows:
    print("  {:4.0f} {:11.7f} {:12.8f} {:12.8f}".format(*row))
print(f"Basis 5 to 7: isolated level moves {big_level - level_iso:.1e} Ha")
print(f"Basis 5 to 7: level shift moves {basis_shift:.1e} Ha")
print(f"Clamped ions: E_corr = {e_corr_el:.6f} Ha")
print(f"Clamped ions: level shift = {shift_el:.6f} Ha")
print(f"Screening length for estimate = {SCREEN_LENGTH:.1f} bohr")
print(f"Short-range screening adds {dispersion_shift:.6f} Ha to shift")
print(f"|level|*exp(-kappa*L), no overlap prefactor = {tail_scale:.1e} Ha")
print("ALL CHECKS PASSED")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 259, in <module>
    assert abs(dispersion_shift + 4*np.pi*(1 - 1/EPS_ST)*SCREEN_LENGTH**2
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The isolated-defect integral in the estimate of short-range screening was wrong: the integral over three-dimensional wave vectors carries a factor G² from the volume element, and the program had left it out. The periodic sum and the predicted shift −4π(1 − 1/ε)λ²/L³ (for q = 1, with screening length λ) were right. The factor is now in the integrand; no tested quantity, tolerance or parameter is changed, and the other tests are as before.

The change:

```diff
@@ -248,12 +248,14 @@
 
 def extra_screening(g2):
-    """Excess of 1/eps(G) over its long-wavelength value, divided by G^2."""
+    """Excess of 1/eps(G) over its long-wavelength value, divided by G^2,
+    times the squared Gaussian form factor."""
     return ((1 - 1/EPS_ST)*SCREEN_LENGTH**2/(1 + g2*SCREEN_LENGTH**2)
             * np.exp(-g2*RIGID_WIDTH**2))
 
 
+# The isolated integral carries g^2 from the volume element of G space
 extra_per = 4*np.pi/CELL**3*np.sum(mult*extra_screening(g2_cell))
-extra_iso = 2/np.pi*quad(lambda g: extra_screening(g*g), 0, 12,
-                         epsabs=1e-13, epsrel=1e-11)[0]
+extra_iso = 2/np.pi*quad(lambda g: g*g*extra_screening(g*g), 0, 12,
+                         epsabs=1e-13, epsrel=1e-11, limit=200)[0]
 dispersion_shift = -(extra_iso - extra_per)
 assert abs(dispersion_shift + 4*np.pi*(1 - 1/EPS_ST)*SCREEN_LENGTH**2
```

After the repair:

```
Core charge Z = 2 e; cell edge = 24 bohr
Static eps = 10; electronic eps = 3
Madelung constant alpha = 2.837297
Rigid Gaussian width = 2.0 bohr
Unit-charge potential, isolated = 0.282095 Ha/e (unscreened)
Unit-charge potential, periodic = 0.167510 Ha/e (unscreened)
Rigid Gaussian: q (e), E_corr, level shift, -2E_corr/q (Ha)
   -1.0   0.0057292   0.0114585   0.0114585
    0.5   0.0014323  -0.0057292  -0.0057292
    1.0   0.0057292  -0.0114585  -0.0114585
    1.5   0.0128908  -0.0171877  -0.0171877
Core width = 1.0 bohr
Well depth = 0.5 Ha; well width = 3.0 bohr
Self-consistent orbital, q = 1:
  isolated level = -0.249407 Ha
  periodic level = -0.237682 Ha
  radial-grid isolated level = -0.249409 Ha
  orbital variance m = 2.8370 bohr^2
  dm/dn = 0.1392 bohr^2
Largest Janak difference = 2.0e-08 Ha
Relaxing orbital: q (e), E_corr, level shift, -2E_corr/q (Ha)
    0.5   0.0015314  -0.0059475  -0.0061258
    1.0   0.0059491  -0.0117249  -0.0118983
    1.5   0.0132579  -0.0175117  -0.0176772
q = 1: E_corr = 0.1619 eV
q = 1: level shift = -0.3191 eV
q = 1: -2E_corr/q = -0.3238 eV
Point-charge shift -alpha q/(eps L) = -0.0118221 Ha
Charging integral to q = 1: 0.0059491 Ha
Neutral cell: E_corr = 2.2e-14 Ha
Neutral cell: level shift = -0.0001800 Ha
Neutral cell: predicted shift = -0.0001800 Ha
q = 1: L (bohr), level shift, remainder, predicted (Ha)
    24  -0.0117249   0.00017338   0.00017331
    36  -0.0078526   0.00005136   0.00005135
    48  -0.0058989   0.00002167   0.00002166
Basis 5 to 7: isolated level moves -7.1e-08 Ha
Basis 5 to 7: level shift moves 2.2e-09 Ha
Clamped ions: E_corr = 0.019743 Ha
Clamped ions: level shift = -0.039055 Ha
Screening length for estimate = 1.0 bohr
Short-range screening adds -0.000818 Ha to shift
|level|*exp(-kappa*L), no overlap prefactor = 1.1e-08 Ha
ALL CHECKS PASSED
```
